\section*{Minimum Trimethylaluminium Dose for a High-Area Powder and Its First Correction}

\section{A loss larger than the rate ratio suggests}

One gram of oxide powder with a surface of $100\ \mathrm{m^2}$ needs at least $47.9$ mg of trimethylaluminium, $\mathrm{Al(CH_3)_3}$ or TMA, to retain four aluminium atoms per square nanometre. Suppose that the vessel is pumped during the dose, and that the pump removes vapour at one twentieth of the rate at which the bare powder captures it. One might expect a loss of about $5\%$. In the model below, the loss by the time the surface is $99\%$ covered is $23\%$ of the minimum dose.

The minimum follows from counting atoms. The loss follows from the way capture slows as the surface fills. It is the correction worked out in detail here; other losses, estimated near the end, can be larger.

\section{Leading order: counting aluminium}

Let $A$ be the total accessible area of the sample and $\sigma$ the number of Al atoms retained per unit area after a saturated dose. Here $A=100\ \mathrm{m^2}$ belongs to the whole gram, and $\sigma=4\ \mathrm{nm^{-2}}$ counts aluminium atoms, not the hydroxyl groups with which TMA reacts. Since $1\ \mathrm{m^2}=10^{18}\ \mathrm{nm^2}$, the number of atoms retained is
\begin{equation}
N=\sigma A=4\times100\times10^{18}=4.0\times10^{20}.
\end{equation}

Each TMA molecule carries one Al atom, so at least $N$ molecules must be supplied. With molar mass $M=72.087$ g/mol and Avogadro constant $N_{\mathrm A}$,
\begin{equation}
m_{\min}=\frac{\sigma A M}{N_{\mathrm A}}
=(0.6642\ \mathrm{mmol})(72.087\ \mathrm{g/mol})
=47.9\ \mathrm{mg}=0.0479\ \mathrm{g}.
\label{eq:min}
\end{equation}
As a liquid of density about $0.75\ \mathrm{g/cm^3}$ this is some $64$ microlitres.

TMA vapour may contain dimers. A dimer has twice the mass and carries two Al atoms, so the mass per aluminium atom, and with it $m_{\min}$, is unchanged. The second reactant, water or an oxygen plasma, does not appear in (\ref{eq:min}) either. It can matter indirectly: if it fails to restore all the reactive sites, the next TMA dose meets a surface with a smaller $\sigma$.

\subsection{The powder gains less than the dose}

The balance weighs a different quantity. For a full cycle with water, write
\begin{equation}
a\,\mathrm{Al(CH_3)_3}+b\,\mathrm{H_2O}\rightarrow
c\,\mathrm{Al_2O_3}+d\,\mathrm{CH_4}.
\end{equation}
Conservation of Al gives $a=2c$, of O gives $b=3c$, and of C gives $d=3a=6c$. Hydrogen then balances, since $9a+2b=24c=4d$. With $c=1$ the coefficients are $2,3,1,6$. For the minimum dose the masses are
\begin{equation}
\underbrace{47.88}_{\text{TMA}}+\underbrace{17.95}_{\text{water}}
=\underbrace{33.86}_{\text{oxide}}+\underbrace{31.97}_{\text{methane}}
\quad\text{(mg)}.
\end{equation}
If the surface carries as many hydroxyl groups after the cycle as before it, the powder therefore gains $33.9$ mg, although $47.9$ mg of TMA went in. Using the weight gain as the TMA requirement would give too small a dose.

The gain also tests whether $\sigma$ is reasonable. For a film of density $\rho_{\mathrm f}\simeq3.0\ \mathrm{g/cm^3}$, the thickness per cycle is
\begin{equation}
h_0=\frac{33.86\times10^{-3}\ \mathrm{g}}
{(3.0\times10^{6}\ \mathrm{g/m^3})(100\ \mathrm{m^2})}
=1.13\times10^{-10}\ \mathrm{m}=0.113\ \mathrm{nm}.
\end{equation}
This agrees with the rough figure of $0.1$ nm per cycle for alumina grown from TMA and water.

\section{A balance that contains the correction}

Equation (\ref{eq:min}) assumes that every molecule supplied ends on the powder. To see what happens otherwise, take a vessel in which the vapour is well mixed, so that all parts of the powder meet the same vapour density. Let $\theta$ be the fraction of the final coverage reached, $n$ the number of vapour molecules divided by $N$, and $f(t)\ge0$ the feed rate divided by $N$. Capture is irreversible and proportional to the vapour present and to the free fraction of the surface. With $k_a$ the capture rate of the bare powder and $k_p$ the pumping rate, both per vapour molecule,
\begin{align}
\frac{d\theta}{dt}&=k_a n(1-\theta),\label{eq:theta}\\
\frac{dn}{dt}&=f-k_p n-k_a n(1-\theta).\label{eq:n}
\end{align}
The dose starts with $\theta=n=0$.

Adding the two equations cancels the capture term, because a captured molecule leaves the vapour and joins the surface:
\begin{equation}
\frac{d}{dt}(\theta+n)=f-k_p n.
\end{equation}
Integrate from $0$ to $t$ and call the number of molecules supplied $D=N\int_0^t f\,dt'$. Then
\begin{equation}
\frac{D}{N}=\theta+n+k_p\int_0^t n\,dt'.
\label{eq:balance}
\end{equation}
The three terms are molecules on the powder, molecules still in the vapour and molecules pumped away.

The remaining integral follows from (\ref{eq:theta}). Divide by $1-\theta$ and integrate:
\begin{equation}
k_a\int_0^t n\,dt'=\int_0^\theta\frac{d\theta'}{1-\theta'}
=\ln\frac{1}{1-\theta}.
\label{eq:exposure}
\end{equation}
Substituting this in (\ref{eq:balance}), and defining $r=k_p/k_a$, gives
\begin{equation}
\boxed{\frac{D}{N}=\theta+r\ln\frac{1}{1-\theta}+n.}
\label{eq:dose}
\end{equation}
Within this model the result holds for any feed history, since $f(t)$ was never specified. A slow stream and a train of pulses that reach the same $\theta$ with the same $n$ left over need the same supply.

Equation (\ref{eq:dose}) was tested by integrating (\ref{eq:theta}) and (\ref{eq:n}) numerically up to $\theta=0.99$, with $k_a=200$ and $f=1+0.5\sin 20t$ in arbitrary time units. For $r=0.001$, $0.05$ and $0.3$ the two sides agreed to within $10^{-5}$.

\subsection{In what sense the count is a minimum}

The last two terms of (\ref{eq:dose}) cannot be negative. The logarithm is non-negative for $0\le\theta<1$, and $n$ cannot fall below zero, because at $n=0$ equation (\ref{eq:n}) gives $dn/dt=f\ge0$. Hence $D\ge N\theta$.

Full coverage is approached but not reached at any finite time with a finite vapour density, since (\ref{eq:exposure}) would then require an infinite exposure. The minimum is therefore a limiting value. To show that it can be approached, let the uncovered fraction $\varepsilon=1-\theta$ shrink together with the pumping ratio, for instance $\varepsilon=r$. Then
\begin{equation}
\frac{D}{N}=1-r+r\ln\frac1r+n\longrightarrow1
\qquad(r\to0,\ n\to0),
\end{equation}
because $r\ln(1/r)\to0$. No smaller supply suffices, and a supply as close to $N$ as desired can be made sufficient for a coverage as close to one as desired.

\section{The pumping correction and its two limits}

In terms of $\varepsilon$, equation (\ref{eq:dose}) reads
\begin{equation}
\frac{D}{N}=1-\varepsilon+r\ln\frac1\varepsilon+n.
\label{eq:asym}
\end{equation}
The leading term is the atom count. The next terms are a small saving, because a fraction $\varepsilon$ is left uncovered, and a pumping loss.

\paragraph{Weak pumping at fixed coverage.} If $r\to0$ with $\varepsilon$ fixed, the pumping loss vanishes in proportion to $r$. For $r=0.05$ and $\varepsilon=0.01$ it is
\begin{equation}
r\ln\frac1\varepsilon=0.05\times\ln100=0.05\times4.605=0.230.
\end{equation}
This is the $23\%$ of the opening section. The naive estimate of $5\%$ assumes that the powder keeps the capture rate of a bare surface. At coverage $\theta$ the ratio of the pumping rate to the capture rate is instead
\begin{equation}
\frac{k_p n}{k_a n(1-\theta)}=\frac{r}{1-\theta}.
\label{eq:marginal}
\end{equation}
It starts at $0.05$, reaches one when the uncovered fraction has fallen to $r$, and is $5$ at $\theta=0.99$. At that point five molecules are pumped away for each one captured.

The logarithm shows where the loss arises. Going from $\theta=0$ to $0.90$ costs $0.05\ln10=0.115$. Going from $0.90$ to $0.99$ costs the same again, for one tenth as much added aluminium. The logarithm itself belongs to the assumed rate law, first order in the free fraction. If capture went as $(1-\theta)^2$, the integral in (\ref{eq:exposure}) would be $1/\varepsilon-1$ and the loss at the same $r$ and coverage would be $0.05\times99=4.95$, so the $23\%$ is a property of this model and not of TMA on oxide in general.

\paragraph{Complete coverage at fixed pumping.} If instead $\varepsilon\to0$ with $r$ fixed, the supply grows without bound, though slowly. Each further factor of ten in $\varepsilon$ adds $0.115N$ to the pumping loss at $r=0.05$. The two limits cannot be interchanged. For small $\varepsilon$ and small $n$, the atom count is a good leading term when
\begin{equation}
r\ln\frac1\varepsilon\ll1.
\end{equation}
A statement of the required dose therefore needs a stated coverage. Leaving out the residual vapour, (\ref{eq:asym}) gives $D/N=1.02$, $1.22$ and $1.34$ for coverages of $90\%$, $99\%$ and $99.9\%$ at $r=0.05$.

\section{A second case: the closed vessel}

With the pump valve closed, $r=0$ and the logarithmic loss disappears. What remains is the duration of the dose, measured here in units of $1/k_a$. Suppose that the whole supply $D=N(1+e)$ is admitted at once, where $e\ge0$ is the relative excess over the minimum. Equation (\ref{eq:dose}) with $r=0$ gives $n=1+e-\theta=u+e$, where $u=1-\theta$ is the free fraction. Since $du/dt=-d\theta/dt$, equation (\ref{eq:theta}) becomes
\begin{equation}
\frac{du}{dt}=-k_a u(u+e),\qquad u(0)=1.
\end{equation}

For a supply equal to the minimum, $e=0$, separation of variables gives
\begin{equation}
k_a t=\int_u^1\frac{du'}{u'^2}=\frac1u-1.
\end{equation}
Reaching $u=0.01$ takes $k_at=99$. The approach is slow because free sites and vapour run out together.

For $e>0$, use $1/[u(u+e)]=(1/e)[1/u-1/(u+e)]$:
\begin{equation}
k_a t=\frac1e\left[\ln\frac{u'}{u'+e}\right]_{u}^{1}
=\frac1e\ln\frac{u+e}{u(1+e)}.
\end{equation}
When $e\ll u$, expanding the logarithm gives $(1/e)(e/u-e)=1/u-1$, as it must. An excess of $5\%$ gives, at $u=0.01$,
\begin{equation}
k_at=20\ln\frac{0.06}{0.0105}=35.
\end{equation}
At fixed $k_a$, five per cent more precursor shortens the dose by a factor of almost three.

A small vessel may not be able to hold such a charge. At temperature $T=450$ K and pressure $p=1$ Torr, the minimum dose as monomer vapour occupies
\begin{equation}
V=\frac{Nk_{\mathrm B}T}{p}
=\frac{(4.0\times10^{20})(1.381\times10^{-23}\ \mathrm{J/K})(450\ \mathrm K)}
{133.3\ \mathrm{Pa}}
=0.0186\ \mathrm{m^3},
\end{equation}
or $18.6$ L. A vessel of $1$ L must be filled about nineteen times at $1$ Torr, with the methane pumped out between fillings. If each captured TMA molecule releases one or more methane molecules, the pressure in a closed vessel does not fall, and there is no room for a second filling at $1$ Torr. A continuous feed needs an open pump for the same reason. One filling, however long it is left, supplies about a twentieth of the aluminium required.

\section{Curvature: the dose changes from cycle to cycle}

The count used a fixed area, but a film changes the area on which the next dose lands. Model the powder as separate spheres of radius $R$ and density $\rho$. The area per unit mass is $S=4\pi R^2/(\tfrac43\pi R^3\rho)=3/(\rho R)$. For silica with $\rho\simeq2.2\ \mathrm{g/cm^3}$ and $S=100\ \mathrm{m^2/g}$,
\begin{equation}
R=\frac{3}{\rho S}
=\frac{3}{(2.2\times10^{6}\ \mathrm{g/m^3})(100\ \mathrm{m^2/g})}
=13.6\ \mathrm{nm}.
\end{equation}

One cycle deposits a volume $4\pi R^2h_0$ on each sphere. The new radius $R'$ obeys $\tfrac43\pi(R'^3-R^3)=4\pi R^2h_0$, so $R'^3=R^3(1+3x)$ with $x=h_0/R=0.113/13.6=0.0083$. The area ratio is
\begin{equation}
\left(\frac{R'}{R}\right)^2=(1+3x)^{2/3}=1+2x-x^2+\dots,
\end{equation}
where the quadratic term is $\tfrac12\cdot\tfrac23\cdot(-\tfrac13)(3x)^2=-x^2$. The area, and with it the minimum dose at fixed $\sigma$, rises by $1.65\%$ in the first cycle. The percentage then falls slowly as the spheres grow.

The sign depends on the shape. In a long cylindrical pore of radius $a$ the film grows inwards. Per unit length, $\pi(a^2-a'^2)=2\pi a h_0$, so the area ratio is
\begin{equation}
\frac{a'}{a}=\sqrt{1-\frac{2h_0}{a}}\simeq1-\frac{h_0}{a}.
\end{equation}
The next dose is then smaller. For separate spheres the linear estimate fails once the film is no longer thin compared with $R$, on a scale of $R/h_0\simeq120$ cycles: it is about $11\%$ low after $60$ cycles and $24\%$ low after $120$. Contacts between particles, which the sphere model ignores, remove area as the film fills the gaps.

\section{From the minimum to a supply estimate}

The example is alumina on silica nanopowder at $450$ K and $1$ Torr in a $1$ L vessel, with $r=0.05$ and $99\%$ coverage. Besides pumping, three other sinks take TMA. All fractions below are relative to $m_{\min}$.

\emph{Vapour left in the vessel.} One filling of $1$ L holds $1/18.6=5.4\%$ as monomer, if TMA alone makes up the $1$ Torr; methane sharing that pressure lowers the figure. If the vapour were entirely dimer at the same pressure and temperature, the mass left would be $10.7\%$.

\emph{Residual water.} Let one adsorbed water molecule per $\mathrm{nm^2}$ remain from an incomplete purge, and let both of its hydrogen atoms remove methyl groups. A TMA molecule that loses three methyl groups uses three hydrogen atoms, so each water molecule consumes $2/3$ of a TMA molecule. If each TMA molecule loses one methyl group, a water molecule consumes two. Divided by $\sigma=4\ \mathrm{nm^{-2}}$, the cost lies between $16.7\%$ and $50\%$, provided that this aluminium is additional to that counted in $\sigma$.

\emph{Chamber walls.} Walls of $0.2\ \mathrm{m^2}$ with the same $\sigma$ take $0.2\%$.

Treating these as additive, and taking the monomer figure for vapour, without the methane share, and the lower figure for water, gives
\begin{equation}
\frac{m}{m_{\min}}\simeq
\underbrace{0.99+0.230}_{\text{powder and pump}}
+\underbrace{0.054}_{\text{vapour}}
+\underbrace{0.167}_{\text{water}}
+\underbrace{0.002}_{\text{walls}}=1.44,
\end{equation}
or about $69$ mg. With the upper figure for water, the sum is $1.78$, or about $85$ mg. Neither value is a bound on the practical need, because $r$ and the residual water were chosen and not measured.

\section{The model beside a real powder}

The area, the temperature and the pressure can be measured before the dose. The value of $\sigma$ is less certain, since on the first cycle it depends on the hydroxyl groups of the silica. A spread of $\pm0.5\ \mathrm{nm^{-2}}$ moves the minimum by $\pm6$ mg. The value $r=0.05$ is an illustration. For powder dispersed through the vessel it may be high. If a fraction $s$ of the molecules striking the bare surface reacts, kinetic theory gives $k_a=s\bar vA/(4V)$, with $\bar v\simeq364$ m/s the mean molecular speed at $450$ K and $V$ the vessel volume. For $V=1$ L and an assumed $s=10^{-3}$ this is about $9\times10^3\ \mathrm{s^{-1}}$. Pumping at $10\ \mathrm{s^{-1}}$ then gives $r\simeq0.001$ and a loss of only $0.5\%$ at $99\%$ coverage. This estimate requires every grain to meet the same vapour density. That fails in a settled heap, and also for dispersed powder unless it is stirred strongly. Even in open gas, with a diffusion coefficient of roughly $50\ \mathrm{cm^2/s}$ at $1$ Torr, vapour needs about $(5\ \mathrm{cm})^2/(50\ \mathrm{cm^2/s})=0.5$ s to travel $5$ cm, against $1/k_a\simeq0.1$ ms; among bare dispersed grains a molecule diffuses only about $\sqrt{(50\ \mathrm{cm^2/s})/k_a}\simeq0.7$ mm before it is captured. Inside the heap it is slower still wherever the pores are much narrower than the mean free path, which is tens of micrometres at this pressure, because the molecules then collide mostly with the pore walls. Transport then limits the capture, and the well-mixed equations no longer apply. In a heap of depth $L$ and top area $A_{\mathrm b}$, with effective diffusion coefficient $D_{\mathrm e}$, a sharp front moves inwards. Let $c$ be the vapour density above the heap and $n_{\mathrm s}$ the number of sites per bed volume. The flux $D_{\mathrm e}c/z$ fills the sites at depth $z$, so $D_{\mathrm e}\int c\,dt=n_{\mathrm s}L^2/2$, while the pump removes $k_pV\int c\,dt$. With $N=n_{\mathrm s}A_{\mathrm b}L$ the loss is $k_pVL/(2D_{\mathrm e}A_{\mathrm b})$ times $N$. For an assumed bulk density of $0.2\ \mathrm{g/cm^3}$, $L=2$ mm, $A_{\mathrm b}=25\ \mathrm{cm^2}$, $D_{\mathrm e}\simeq10^{-5}\ \mathrm{m^2/s}$ and $k_pV=10$ L/s this is about $400N$. The estimates of $69$ and $85$ mg therefore do not apply to a settled heap under continuous pumping.

The assumption most exposed in a real bed is perfect mixing: vapour must diffuse between the grains, and the interior sees less of it than the surface. If capture were half as fast throughout the dose at fixed pumping, $r$ would double to $0.10$ and the supply would rise by a further $23\%$ of the minimum, or $11$ mg. Slow diffusion does not act so simply: the outer grains fill first and then let vapour through to the rest, so a deep, unstirred bed need not be described by a single $r$. Imperfect mixing can also lower the loss: if the vapour must flow through the bed to reach the pump, bare powder downstream captures what the filled part lets pass, and in the plug-flow limit the loss at $r=0.05$ and $99\%$ mean coverage is about $9\%$ instead of $23\%$.

Heat is a further concern. At a rough $1.5$ eV per methyl group replaced, and with one replaced per Al atom, the dose releases $96$ J. One gram of powder with heat capacity near $1.0$ J/(g\,K) would then warm by about $96$ K if no heat escaped. Replacing two methyl groups per Al atom would roughly double both figures. The value $1.5$ eV may itself be low: tabulated enthalpies of formation give about $2.1$ eV per methyl group averaged over the full cycle to crystalline alumina. Heating of that size can remove hydroxyl groups and so lower $\sigma$. Spreading the dose over a time longer than the cooling time of the bed reduces the rise, and by (\ref{eq:dose}) it costs no extra precursor in this model if $r$, the final coverage and the residual vapour are held fixed.

The main values of the example are listed in the numerical output that follows.

\section*{Computed results}
\begin{verbatim}
Powder mass: 1.0 g; total area: 100 m^2
Al atoms retained per area: 4.0 nm^-2
Molar mass of TMA: 72.087 g/mol
Al atoms retained: 4.000e+20
Amount of TMA: 0.6642 mmol
Minimum TMA mass: 47.88 mg = 0.0479 g
Same mass from particle count: 47.88 mg
Liquid density (rough): 0.75 g/cm^3
Liquid TMA volume: 64 microlitre
Water used in full cycle: 17.95 mg
Methane released in full cycle: 31.97 mg
Oxide gained in full cycle: 33.86 mg
Film density (rough): 3.0 g/cm^3
Film thickness per cycle: 0.113 nm
Temperature: 450 K; pressure: 1.0 Torr
Monomer vapour volume needed: 18.6 L
Vessel volume: 1.0 L
Vessel fillings needed: 18.6
Coverage regarded as saturated: 99 %
Pumping ratio r: 0.05
Pumped away / minimum: 23.0 %
Vapour left, monomer / minimum: 5.4 %
Vapour left, all dimer / minimum: 10.7 %
Residual water: 1.0 molecules/nm^2
TMA spent on water, least / minimum: 16.7 %
TMA spent on water, most / minimum: 50.0 %
Wall area: 0.2 m^2
TMA on walls / minimum: 0.2 %
Spread of Al density: +/- 0.5 nm^-2
Resulting mass spread: +/- 6.0 mg
Silica density (rough): 2.2 g/cm^3
Equivalent particle radius: 13.6 nm
Particle area growth per cycle: 1.65 %
Reaction heat (rough): 1.5 eV per Al
Heat capacity (rough): 1.0 J/(g K)
Heat released in TMA dose: 96 J
Adiabatic temperature rise: 96 K
Practical supply / minimum: 1.44
Practical TMA supply: 69 mg
\end{verbatim}
